# Quadrupole shielding of a 1s² shell in He and Li⁺: test program

```python
"""
Quadrupole shielding of a 1s^2 shell.
Result under test: two independent electrons in the potential -2*zeta/r (Ry)
reduce an external quadrupole field at the nucleus by the factor 1 - gamma,
with gamma = 2/(3*zeta). The variational choice is zeta = Z - 5/16.
The model is compared with uncoupled and coupled Hartree-Fock (HF).
Uncoupled HF here freezes the local potential of the nucleus and one other
1s electron. Freezing the full Fock operator, exchange included, is another
uncoupled scheme; its gamma lies below the coupled value, not above it.

Units: bohr and Ry; kinetic operator -Laplacian, repulsion 2/r12.
External energy of an electron: r^2 P2(cos theta), with unit strength.
Radial orbital: u0 = r*f. Its l=2 distortion: u2 = r^3*s.
Quadrupole potential made by ONE distorted electron: r^2*t(r)*P2.
Thus gamma = -2*t(0), because both electrons act on the nucleus.
"""
import numpy as np
import sympy as sp
from scipy.optimize import minimize_scalar
from pyscf import gto, scf


class RadialGrid:
    """Chebyshev collocation on 0 <= r <= r_max."""

    def __init__(self, r_max, n=60):
        k = np.arange(n + 1)
        x = -np.cos(np.pi * k / n)
        c = np.ones(n + 1)
        c[0] = c[-1] = 2.0
        c *= (-1.0) ** k
        D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(n + 1))
        D -= np.diag(D.sum(axis=1))
        moments = np.zeros(n + 1)
        moments[::2] = 2 / (1 - k[::2] ** 2.0)
        vander = np.polynomial.chebyshev.chebvander(x, n)
        self.weights = np.linalg.solve(vander.T, moments) * r_max / 2
        self.r_max = r_max
        self.r = r_max * (1 + x) / 2
        self.D = D * 2 / r_max
        self.D2 = self.D @ self.D

    def operator(self, m):
        """Matrix of r*d2/dr2 + m*d/dr."""
        return self.r[:, None] * self.D2 + m * self.D

    def integral(self, values):
        return float(self.weights @ values)


def monopole_potential(grid, f):
    """Integral of u0(r')^2 / max(r,r'), from the radial Poisson equation."""
    A = grid.operator(2)
    b = -grid.r * f**2
    A[-1] = 0
    A[-1, -1] = 1
    b[-1] = 1 / grid.r_max
    return np.linalg.solve(A, b)


def hydrogenic(grid, zeta):
    return 2 * zeta**1.5 * np.exp(-zeta * grid.r)


def trial_energy(grid, Z, zeta):
    f = hydrogenic(grid, zeta)
    u = grid.r * f
    kinetic = grid.integral((grid.D @ u) ** 2)
    attraction = -2 * Z * grid.integral(grid.r * f**2)
    repulsion = 2 * grid.integral(u**2 * monopole_potential(grid, f))
    return 2 * kinetic + 2 * attraction + repulsion


def hartree_fock(grid, Z, zeta):
    f = hydrogenic(grid, zeta)
    eps = zeta**2 - 2 * Z * zeta + 1.25 * zeta  # starting guess only
    v = monopole_potential(grid, f)
    converged = False
    for _ in range(100):
        A = -grid.operator(2) + np.diag(-2 * Z + 2 * grid.r * v)
        inverse_vals, vecs = np.linalg.eig(
            np.linalg.solve(A[:-1, :-1], np.diag(grid.r[:-1])))
        j = np.argmin(abs(inverse_vals - 1 / eps))
        eps = float((1 / inverse_vals[j]).real)
        f = np.append(vecs[:, j].real, 0.0)
        f *= np.sign(f[0]) / np.sqrt(grid.integral(grid.r**2 * f**2))
        v_new = monopole_potential(grid, f)
        change = np.max(abs(v_new - v))
        v = 0.3 * v + 0.7 * v_new
        if change < 1e-8:
            converged = True
            break
    assert converged
    energy = 2 * eps - 2 * grid.integral(grid.r**2 * f**2 * v)
    return f, eps, -2 * Z + 2 * grid.r * v, energy


def shielding(grid, f, eps, r_times_potential, feedback):
    """Solve for the distortion s and its quadrupole potential t."""
    n = len(grid.r)
    u0 = grid.r * f
    M = np.zeros((2 * n, 2 * n))
    M[:n, :n] = -grid.operator(6) + np.diag(r_times_potential - eps * grid.r)
    if feedback:
        M[:n, n:] = np.diag(u0)
    M[n:, :n] = np.diag(4 * u0)
    M[n:, n:] = grid.operator(6)
    b = np.concatenate([-u0, np.zeros(n)])
    M[n - 1] = 0
    M[n - 1, n - 1] = 1
    b[n - 1] = 0
    M[-1] = 0
    M[-1, n:] = grid.D[-1]
    M[-1, -1] += 5 / grid.r_max
    solution = np.linalg.solve(M, b)
    s, t = solution[:n], solution[n:]
    gamma = -2 * t[0]
    # The Poisson solution must agree with the direct integral over density.
    assert abs(gamma + 1.6 * grid.integral(u0 * s)) < 1e-6
    return float(gamma), t


def gaussian_finite_field(symbol, Z):
    """Coupled HF by a finite field in Gaussians; PySCF works in hartree."""
    scale = (Z / 2) ** 2
    basis = [[0, [0.05 * scale * 2.5**k, 1.0]] for k in range(14)]
    basis += [[2, [0.08 * scale * 2.2**k, 1.0]] for k in range(12)]
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: basis},
                charge=Z - 2, spin=0, verbose=0)
    nao = mol.nao_nr()
    rr = mol.intor("int1e_rr").reshape(3, 3, nao, nao)
    field = rr[2, 2] - (rr[0, 0] + rr[1, 1]) / 2
    # s-d matrix of P2/r^3; d-d terms cancel between opposite fields.
    nuclear = np.zeros((nao, nao))
    loc = mol.ao_loc_nr()
    for i in range(mol.nbas):
        for j in range(mol.nbas):
            if mol.bas_angular(i) == 0 and mol.bas_angular(j) == 2:
                a, b = mol.bas_exp(i)[0], mol.bas_exp(j)[0]
                norm = gto.gto_norm(0, a) * gto.gto_norm(2, b)
                value = norm / (2 * (a + b) * np.sqrt(5))
                p, q = loc[i], loc[j] + 2
                nuclear[p, q] = nuclear[q, p] = value
    strength = 1e-3
    induced, energies = [], []
    for c in (strength, -strength):
        mf = scf.RHF(mol)
        h = mf.get_hcore() + c * field
        mf.get_hcore = lambda *args, h=h: h
        mf.conv_tol = 1e-12
        mf.conv_tol_grad = 1e-7
        mf.kernel()
        assert mf.converged
        induced.append(np.sum(mf.make_rdm1() * nuclear))
        energies.append(mf.e_tot)
    gamma = -(induced[0] - induced[1]) / (2 * strength)
    return float(gamma), 2 * float(np.mean(energies))


# The closed first-order orbital is tested in Cartesian coordinates.
x, y, z = sp.symbols("x y z", real=True)
charge = sp.Rational(27, 16)
rad = sp.sqrt(x**2 + y**2 + z**2)
P2 = (3 * z**2 - rad**2) / (2 * rad**2)
psi0 = sp.exp(-charge * rad)
psi1 = -(rad**3 / (6 * charge) + rad**2 / (4 * charge**2)) * P2 * psi0
laplacian = sum(sp.diff(psi1, q, 2) for q in (x, y, z))
residual = (-laplacian + (charge**2 - 2 * charge / rad) * psi1
            + rad**2 * P2 * psi0)
for point in ((0.3, 0.5, 0.7), (1.1, -0.4, 0.2), (-0.6, 0.9, 1.8)):
    assert abs(float(residual.subs(dict(zip((x, y, z), point))))) < 1e-11

print("gamma is dimensionless; positive gamma means shielding")
model_errors = []
for name, symbol, Z in (("He", "He", 2), ("Li+", "Li", 3)):
    grid = RadialGrid(36 / Z)
    best = minimize_scalar(lambda q: trial_energy(grid, Z, q),
                           bounds=(Z - 0.8, Z), method="bounded",
                           options={"xatol": 1e-8})
    zeta = Z - 5 / 16
    assert abs(best.x - zeta) < 1e-4
    assert abs(best.fun - (2 * zeta**2 - 4 * Z * zeta + 1.25 * zeta)) < 1e-6

    f = hydrogenic(grid, zeta)
    gamma_formula = 2 / (3 * zeta)
    gamma_model, _ = shielding(grid, f, -zeta**2,
                               np.full_like(grid.r, -2 * zeta), False)
    assert abs(gamma_model - gamma_formula) < 1e-6
    inverse_r = grid.integral(grid.r * f**2)
    assert abs(inverse_r - zeta) < 1e-7
    cubic = 1.6 / (6 * zeta) * grid.integral(grid.r**2 * f**2)
    quadratic = 1.6 / (4 * zeta**2) * inverse_r
    assert abs(cubic + quadratic - gamma_model) < 1e-6
    assert abs(cubic / gamma_model - 2 / 5) < 1e-5

    f_hf, eps, rv, energy = hartree_fock(grid, Z, zeta)
    uncoupled, _ = shielding(grid, f_hf, eps, rv, False)
    coupled, t = shielding(grid, f_hf, eps, rv, True)
    # Feedback opposes the applied field everywhere and lowers shielding.
    assert np.all(t > -1) and np.all(t < 1e-8)
    assert coupled < uncoupled
    finer = RadialGrid(42 / Z, 72)
    f2, eps2, rv2, _ = hartree_fock(finer, Z, zeta)
    assert abs(shielding(finer, f2, eps2, rv2, True)[0] - coupled) < 1e-5
    gaussian, gaussian_energy = gaussian_finite_field(symbol, Z)
    # Tolerances allow for the finite Gaussian basis and finite field.
    assert abs(gaussian - coupled) < 5e-4
    assert abs(gaussian_energy - energy) < 1e-4
    error = 100 * (gamma_model / coupled - 1)
    model_errors.append(error)

    print(f"{name}: nuclear charge Z = {Z}")
    print(f"  variational zeta = {best.x:.4f} per bohr")
    print(f"  model trial energy = {best.fun:.5f} Ry")
    print(f"  cubic-term part of gamma = {cubic:.5f}")
    print(f"  quadratic-term part of gamma = {quadratic:.5f}")
    print(f"  gamma, formula 2/(3 zeta) = {gamma_formula:.5f}")
    print(f"  gamma, model solved numerically = {gamma_model:.5f}")
    print(f"  gamma, bare charge 2/(3 Z) = {2 / (3 * Z):.5f}")
    print(f"  transmitted fraction, model = {1 - gamma_model:.5f}")
    print(f"  HF total energy = {energy:.5f} Ry")
    print(f"  HF orbital energy = {eps:.5f} Ry")
    print(f"  gamma, uncoupled HF = {uncoupled:.5f}")
    print(f"  gamma, coupled HF = {coupled:.5f}")
    print(f"  gamma, coupled HF in Gaussians = {gaussian:.5f}")
    print(f"  feedback change in gamma = {coupled - uncoupled:.5f}")
    print(f"  transmitted fraction, coupled HF = {1 - coupled:.5f}")
    print(f"  model error relative to coupled HF = {error:.2f} percent")

# The simple model is close for both systems and closer for the tighter shell.
assert max(abs(e) for e in model_errors) < 10
assert abs(model_errors[1]) < abs(model_errors[0])
print("PASS")
```

Output:

```
gamma is dimensionless; positive gamma means shielding
He: nuclear charge Z = 2
  variational zeta = 1.6875 per bohr
  model trial energy = -5.69531 Ry
  cubic-term part of gamma = 0.15802
  quadratic-term part of gamma = 0.23704
  gamma, formula 2/(3 zeta) = 0.39506
  gamma, model solved numerically = 0.39506
  gamma, bare charge 2/(3 Z) = 0.33333
  transmitted fraction, model = 0.60494
  HF total energy = -5.72336 Ry
  HF orbital energy = -1.83591 Ry
  gamma, uncoupled HF = 0.42066
  gamma, coupled HF = 0.39627
  gamma, coupled HF in Gaussians = 0.39639
  feedback change in gamma = -0.02439
  transmitted fraction, coupled HF = 0.60373
  model error relative to coupled HF = -0.30 percent
Li+: nuclear charge Z = 3
  variational zeta = 2.6875 per bohr
  model trial energy = -14.44531 Ry
  cubic-term part of gamma = 0.09922
  quadratic-term part of gamma = 0.14884
  gamma, formula 2/(3 zeta) = 0.24806
  gamma, model solved numerically = 0.24806
  gamma, bare charge 2/(3 Z) = 0.22222
  transmitted fraction, model = 0.75194
  HF total energy = -14.47283 Ry
  HF orbital energy = -5.58473 Ry
  gamma, uncoupled HF = 0.25755
  gamma, coupled HF = 0.24822
  gamma, coupled HF in Gaussians = 0.24809
  feedback change in gamma = -0.00933
  transmitted fraction, coupled HF = 0.75178
  model error relative to coupled HF = -0.06 percent
PASS
```
